WEAK-INVERSION CHARGE AND CLASSICAL LAYER THICKNESS OF AN IDEAL MOS CAPACITOR

QUESTION

A uniformly doped p-type semiconductor forms the substrate of an ideal MOS capacitor in thermal equilibrium. The band bending at its surface is ψ_s, with φ_F < ψ_s < 2φ_F.

(a) Express the electron density through the local potential and define the inversion charge. [3 marks]
(b) Integrate the Poisson equation once and bound the result. [5 marks]
(c) Find the surface field and the depletion width in the depletion approximation. [4 marks]
(d) Derive the electron profile near the surface and its thickness. [4 marks]
(e) Derive the inversion charge per unit area. [4 marks]
(f) Bracket the ratio of the equilibrium charge to the formula of part (e). [5 marks]
(g) Evaluate the results for silicon with N_A = 10¹⁶ cm⁻³ at T = 300 K and ψ_s = 1.5 φ_F. Use an assumed intrinsic density n_i = 10¹⁰ cm⁻³. [5 marks]

PREMISES AND CONVENTIONS

1. The semiconductor fills x ≥ 0, its surface is at x = 0, and all quantities depend on x alone.
2. The acceptors have the uniform density N_A and are all ionised. Holes, electrons and ionised acceptors are the only charges in the semiconductor.
3. No current flows, so the Fermi level is constant throughout the semiconductor.
4. Carriers obey Boltzmann statistics, and their densities follow the local potential. This second condition is the meaning of "classical" here.
5. N_A is much larger than n_i, so the hole density in the neutral bulk is set equal to N_A.
6. The potential ψ(x) is measured from the neutral bulk. Both ψ and dψ/dx vanish deep in the semiconductor, and ψ(0) = ψ_s.

The elementary charge q is positive, and ε is the permittivity of the semiconductor. The field E = −dψ/dx is positive when it points into the semiconductor. Further definitions are

φ_t = k_B T/q,   φ_F = φ_t ln(N_A/n_i),
u = ψ/φ_t,   u_s = ψ_s/φ_t,   u_F = φ_F/φ_t.

SOLUTION

(a) Electron density and inversion charge

In the bulk the product of the carrier densities is n_i², so the bulk electron density is n_0 = n_i²/N_A. The definition of φ_F gives n_i = N_A exp(−u_F), and therefore

n_0 = N_A exp(−2u_F).

A potential ψ lowers the energy of an electron by qψ and raises that of a hole by the same amount. With a constant Fermi level, Boltzmann statistics gives

n = n_0 exp(u) = N_A exp(u − 2u_F),
p = N_A exp(−u).

At the surface the electron density is

n_s = N_A exp[(ψ_s − 2φ_F)/φ_t].   (1)

At ψ = φ_F both densities equal n_i. For φ_F < ψ_s < 2φ_F the surface density therefore satisfies n_i < n_s < N_A: electrons outnumber holes at the surface, but they are fewer than the acceptors. This is weak inversion.

The inversion layer is taken to extend from x = 0 to the depth x_i at which ψ = φ_F. Its charge per unit area is

Q_i = −q ∫ n dx, from x = 0 to x = x_i.   (2)

(b) First integral of the Poisson equation

The charge density vanishes in the neutral bulk, so it can be written with the departures of the carrier densities from their bulk values:

ρ = q[N_A(exp(−u) − 1) − n_0(exp(u) − 1)].

The Poisson equation d²ψ/dx² = −ρ/ε becomes

d²ψ/dx² = (q N_A/ε)[1 − exp(−u) + exp(−2u_F)(exp(u) − 1)].

Multiply both sides by 2 dψ/dx. The left side is then the derivative of (dψ/dx)² = E². Integration from the bulk, where ψ and E vanish, gives

E² = (2 q N_A φ_t/ε) G(u),   (3)

G(u) = u + exp(−u) − 1 + exp(−2u_F)(exp(u) − u − 1).

For u > 0 both exp(−u) + u − 1 and exp(u) − u − 1 are positive, so G is positive. The field thus cannot change sign while ψ > 0. Since ψ falls from ψ_s to zero, E is the positive root of (3).

Two bounds on G follow. First,

G − (u − 1) = exp(−u) + exp(−2u_F)(exp(u) − u − 1) > 0.

Second, rearrangement of the terms gives

u − G = [1 − exp(−u)][1 − exp(u − 2u_F)] + u exp(−2u_F).

For 0 < u ≤ 2u_F neither factor in the product is negative, and the last term is positive. Hence

u − 1 < G(u) < u,   for 0 < u ≤ 2u_F.   (4)

(c) Surface field and depletion width

By (4), replacing G(u_s) by u_s changes it by less than 1. For u_s ≫ 1 this replacement in (3) gives the surface field

E_s = √(2 q N_A ψ_s/ε).   (5)

From here on E_s denotes this value. The field E(0) of the full equation (3) obeys

√(1 − 1/u_s) < E(0)/E_s < 1.

Equation (5) is also the surface field of the depletion approximation, in which the ionised acceptors are the only charge for 0 < x < W and the semiconductor is neutral beyond W. In that approximation

d²ψ/dx² = q N_A/ε,   with ψ = 0 and dψ/dx = 0 at x = W.

Two integrations from x = W give

ψ(x) = (q N_A/2ε)(W − x)².

At x = 0 this yields ψ_s = q N_A W²/(2ε), so that

W = √(2 ε ψ_s/(q N_A)),   ψ(x) = ψ_s(1 − x/W)².   (6)

The slope at the surface gives the field q N_A W/ε. Inserting W turns this into (5), and dividing by ψ_s gives the relation

E_s = 2ψ_s/W.   (7)

(d) Electron profile and thickness

Expanding the square in (6) and using (7) gives

ψ(x) = ψ_s − E_s x + E_s x²/(2W).

Define the length

λ = φ_t/E_s = W φ_t/(2ψ_s) = W/(2u_s).   (8)

Dividing the potential by φ_t and inserting it into n = n_s exp(u − u_s) gives

n(x) = n_s exp[−x/λ + (x/λ)²/(4u_s)].

At depths of order λ the quadratic term is of order 1/(4u_s), which is small for u_s ≫ 1. Dropping it means treating the field as constant across the layer. The profile is then

n(x) = n_s exp(−x/λ) = n_s exp(−x E_s/φ_t).   (9)

The electron density falls by a factor e over the distance λ. For the profile (9) extended to large x, λ is also the mean depth of the electrons:

∫ x exp(−x/λ) dx / ∫ exp(−x/λ) dx = λ²/λ = λ, both integrals from 0 to ∞.

The classical layer thickness is therefore λ = φ_t/E_s. By (8) it is the fraction φ_t/(2ψ_s) of the depletion width.

(e) Inversion charge

In the constant field E_s the potential reaches φ_F at the depth x_i = (ψ_s − φ_F)/E_s, which means x_i/λ = u_s − u_F. Inserting (9) into (2) gives

|Q_i| = q n_s λ [1 − exp(−(u_s − u_F))].

The exponential in the bracket equals n_i/n_s. It can be dropped when ψ_s exceeds φ_F by several φ_t, and then

|Q_i| = q n_s λ = q n_s φ_t/E_s.   (10)

Now insert n_s from (1) and E_s from (5). The prefactor is

q N_A φ_t/√(2 q N_A ψ_s/ε) = φ_t √(q ε N_A/(2ψ_s)).

The result is

|Q_i| = √(q ε N_A/(2ψ_s)) φ_t exp[(ψ_s − 2φ_F)/φ_t],   with Q_i < 0.   (11)

Two consequences follow. In the depletion approximation the acceptor charge per unit area has the magnitude |Q_d| = q N_A W. With (8) and (10),

|Q_i|/|Q_d| = (n_s/N_A)(λ/W) = exp(u_s − 2u_F)/(2u_s).

Since u_s < 2u_F, this ratio is below 1/(2u_s). The electrons thus contribute a small part of the total charge when u_s ≫ 1.

Differentiating the logarithm of (11) at fixed T and N_A gives

d ln|Q_i|/dψ_s = 1/φ_t − 1/(2ψ_s).   (12)

The first term comes from the exponential growth of n_s. The second comes from the thinning of the layer as E_s rises.

(f) Bracketing the equilibrium charge

This part uses the full field (3), without the depletion approximation and without a constant field. Since dx = −dψ/E, definition (2) becomes

|Q_i| = q ∫ (n/E) dψ, from ψ = φ_F to ψ = ψ_s.

Let r be the ratio of this charge to the value given by (11). With n = n_s exp(u − u_s) and E = E_s √(G(u)/u_s), it is

r = √u_s ∫ exp(u − u_s)/√G(u) du, from u = u_F to u = u_s.   (13)

Lower bound. By (4), G(u) < u ≤ u_s, so √(u_s/G) > 1. Therefore

r > ∫ exp(u − u_s) du = 1 − exp(−(u_s − u_F)).

Upper bound. Let u_F > 1, and put v = u_s − u and L = u_s − u_F. By (4), 1/√G is smaller than

f(v) = 1/√(u_s − 1 − v),   0 ≤ v ≤ L.

The second derivative of f is positive, so f lies on or below its chord:

f(v) ≤ f(0) + s v,   s = [f(L) − f(0)]/L.

Here f(0) = 1/√(u_s − 1) and f(L) = 1/√(u_F − 1), so s is positive. The integrals of exp(−v) and v exp(−v) from 0 to L are both smaller than 1, their values for an infinite upper limit. Together these bounds give

1 − exp(−(u_s − u_F)) < r < √u_s [f(0) + s].   (14)

If φ_t/φ_F tends to zero at a fixed ratio ψ_s/φ_F between 1 and 2, both bounds tend to 1. Formula (11) is thus the leading term of the equilibrium charge in this limit.

(g) Numerical illustration

The relative permittivity of silicon is 11.7, a compiled value for 300 K listed by the Ioffe Institute. The intrinsic density is the assumed one of the question, so the values below belong to this model of silicon.

Potentials:
φ_t = 25.9 mV
φ_F = φ_t ln(N_A/n_i) = 0.357 V
ψ_s = 1.5 φ_F = 0.536 V
u_F = 13.8, u_s = 20.7

Surface density from (1):
n_s = 1.00 × 10¹³ cm⁻³

Surface field from (5) and depletion width from (6):
E_s = 4.07 × 10⁴ V/cm
W = 263 nm

Layer thickness from (8):
λ = φ_t/E_s = 6.35 nm

Inversion charge from (11):
|Q_i| = 1.02 × 10⁻¹² C/cm²
|Q_i|/q = 6.35 × 10⁶ electrons per cm²

The ratio |Q_i|/|Q_d| is 2.41 × 10⁻⁵. By (12), the local increase of ψ_s per decade of inversion charge is ln(10)/(1/φ_t − 1/(2ψ_s)) = 61.0 mV.

For these values the bounds (14) read 0.999 < r < 1.06. Numerical integration of (13) gives r = 1.05, so the equilibrium charge of the model exceeds the value from (11) by 5.2 percent.